# Linear-parabolic oxidation of silicon carbide with outward carbon monoxide diffusion: a numerical check

```python
"""Oxidation SiC + 3/2 O2 -> SiO2 + CO with O2 moving in and CO moving out.
Result under test: X^2 + A X = B (t + tau), where, with K = kr/kf,
  B   = 2 (cO - K cC) / (N (nu/DO + K/DC)),
  B/A =   (cO - K cC) / (N (1/kf + nu/hO + K/hC)),   nu = 3/2.
X: oxide thickness; N: SiO2 units per volume; cO, cC: O2 and CO
concentrations in oxide in equilibrium with the gas; DO, DC: diffusivities;
hO, hC: surface transfer coefficients; kf, kr: forward and reverse interface
coefficients, counted per SiC unit. Units: angstrom, second, eV.
The parameters are round model values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

base = dict(nu=1.5, N=0.02, cO=1e-6, cC=0.0, DO=1e8, DC=2e8,
            hO=1e6, hC=4e6, kf=1e5, kr=2e5)
X_start, X_end = 100.0, 2000.0


def closed_constants(p):
    """Parabolic constant B and linear constant B/A from the derived result."""
    K = p['kr'] / p['kf']
    drive = (p['cO'] - K * p['cC']) / p['N']
    B = 2 * drive / (p['nu'] / p['DO'] + K / p['DC'])
    linear = drive / (1 / p['kf'] + p['nu'] / p['hO'] + K / p['hC'])
    return B, linear


def steady_state(p, X):
    """Solve the flux balances for O2 surface, O2 interface,
    CO surface, CO interface concentrations and the reaction rate."""
    M = np.array([
        [p['hO'], 0, 0, 0, p['nu']],
        [p['DO'], -p['DO'], 0, 0, -p['nu'] * X],
        [0, p['kf'], 0, -p['kr'], -1],
        [0, 0, -p['DC'], p['DC'], -X],
        [0, 0, p['hC'], 0, -1]], dtype=float)
    rhs = np.array([p['hO'] * p['cO'], 0, 0, 0, p['hC'] * p['cC']])
    return np.linalg.solve(M, rhs)


def numerical_constants(p):
    """B and B/A extracted from growth rates of the numerical flux balance."""
    inverse = [p['N'] / steady_state(p, X)[4] for X in (0.0, 700.0, 2000.0)]
    slope = (inverse[2] - inverse[0]) / 2000.0
    assert np.isclose(inverse[1], inverse[0] + 700.0 * slope, rtol=1e-7)
    return 2 / slope, 1 / inverse[0]


# Closed constants against the numerical balances, including CO in the gas
rng = np.random.default_rng(4)
for trial in range(200):
    p = dict(base)
    for name in ('DO', 'DC', 'hO', 'hC', 'kf', 'kr'):
        p[name] *= 10 ** rng.uniform(-0.7, 0.7)
    p['cC'] = rng.uniform(0, 0.6) * p['cO'] * p['kf'] / p['kr']
    assert np.allclose(numerical_constants(p), closed_constants(p), rtol=1e-7)

B, linear = closed_constants(base)
A = B / linear

# Reference: one O2 per unit and no CO
reference = dict(base, nu=1.0, kr=0.0)
B_ref, linear_ref = numerical_constants(reference)
A_ref = B_ref / linear_ref

# CO diffusivity acts on B only, and only when there is a reverse reaction
B_fastCO, linear_fastCO = numerical_constants(dict(base, DC=10 * base['DC']))
assert B_fastCO > 1.2 * B and np.isclose(linear_fastCO, linear, rtol=1e-8)
one_way = dict(base, kr=0.0)
B_oneway, linear_oneway = numerical_constants(one_way)
assert np.allclose(numerical_constants(dict(one_way, DC=1e6)),
                   (B_oneway, linear_oneway), rtol=1e-8)
assert np.isclose(B_oneway / B_ref, 2 / 3, rtol=1e-7)

# Fast gas transfer: the counting convention decides the linear constant
fast = dict(base, hO=1e12, hC=1e12)
lin_fast_ref = numerical_constants(dict(fast, nu=1.0, kr=0.0))[1]
ratio_per_SiC = numerical_constants(fast)[1] / lin_fast_ref
per_O2 = dict(fast, kf=fast['kf'] / 1.5, kr=fast['kr'] / 1.5)
ratio_per_O2 = numerical_constants(per_O2)[1] / lin_fast_ref
assert abs(ratio_per_SiC - 1) < 1e-5
assert abs(ratio_per_O2 - 2 / 3) < 1e-5

# CO in the gas scales both constants equally
with_CO = dict(base, cC=1e-7)
B_CO, linear_CO = numerical_constants(with_CO)
assert np.isclose(B_CO / linear_CO, A, rtol=1e-7)
assert np.isclose(B_CO / B, 1 - 2 * 0.1, rtol=1e-7)


def growth_time(B_value, A_value, first, last):
    return (last**2 - first**2 + A_value * (last - first)) / B_value


def moving_film_thickness(p, duration, cells=30):
    """Full diffusion of both gases in a growing, initially gas-free film.
    Concentrations are divided by cO; the grid stretches with the film."""
    width = 1.0 / cells
    faces = np.arange(1, cells) * width
    ratio = p['cO'] / p['N']

    def derivative(t, y):
        oxygen, carbon, X = y[:cells], y[cells:2 * cells], y[-1]
        oxygen_i = 1.5 * oxygen[-1] - 0.5 * oxygen[-2]
        carbon_i = 1.5 * carbon[-1] - 0.5 * carbon[-2]
        reaction = p['kf'] * oxygen_i - p['kr'] * carbon_i
        speed = ratio * reaction
        result = np.empty_like(y)
        gases = ((oxygen, p['DO'], p['hO'], 1.0, p['nu'] * reaction),
                 (carbon, p['DC'], p['hC'], p['cC'] / p['cO'], -reaction))
        for g, (c, D, h, gas, sink) in enumerate(gases):
            flux = np.empty(cells + 1)
            flux[0] = (gas - c[0]) / (1 / h + X * width / (2 * D))
            flux[1:-1] = (-D * np.diff(c) / (X * width)
                          - faces * speed * 0.5 * (c[1:] + c[:-1]))
            flux[-1] = sink
            result[g * cells:(g + 1) * cells] = (
                -np.diff(flux) / width - c * speed) / X
        result[-1] = speed
        return result

    start = np.zeros(2 * cells + 1)
    start[-1] = X_start
    tolerance = np.full(2 * cells + 1, 1e-9)
    tolerance[-1] = 1e-6
    solution = solve_ivp(derivative, (0, duration), start, method='BDF',
                         rtol=1e-8, atol=tolerance)
    assert solution.success
    return solution.y[-1, -1]


# Quasi-steady law against full diffusion; error must shrink with cO/N
film_errors = {}
for ratio in (0.02, 0.01, base['cO'] / base['N']):
    p = dict(base, N=base['cO'] / ratio)
    B_p, linear_p = closed_constants(p)
    duration = growth_time(B_p, B_p / linear_p, X_start, X_end)
    film_errors[ratio] = abs(moving_film_thickness(p, duration) / X_end - 1)
    assert film_errors[ratio] < ratio
assert 1.8 < film_errors[0.02] / film_errors[0.01] < 2.2

# Apparent activation energies from logarithmic differences
temperature = 1400.0
kB = const.k / const.e
energy = dict(DO=1.2, DC=2.0, kf=1.8, kr=1.6)


def shifted(delta_beta):
    p = dict(base)
    for name, value in energy.items():
        p[name] *= np.exp(-value * delta_beta)
    return np.log(numerical_constants(p))


step = 1e-3 / (kB * temperature)
E_B, E_linear = -(shifted(step) - shifted(-step)) / (2 * step)
K = base['kr'] / base['kf']
diffusion_parts = np.array([1.5 / base['DO'], K / base['DC']])
CO_share = diffusion_parts[1] / diffusion_parts.sum()
linear_parts = np.array([1 / base['kf'], 1.5 / base['hO'], K / base['hC']])
E_reverse = energy['kf'] - energy['kr']
E_B_mean = np.average([energy['DO'], energy['DC'] + E_reverse],
                      weights=diffusion_parts)
E_linear_mean = np.average([energy['kf'], 0.0, E_reverse],
                           weights=linear_parts)
assert abs(E_B - E_B_mean) < 1e-4
assert abs(E_linear - E_linear_mean) < 1e-4


# Irreversible rate of order 3/2: scaled dt/dX as a function of scaled X
def interface_fraction(p):
    return brentq(lambda u: p * u**1.5 + u - 1, 0, 1, xtol=1e-16, rtol=1e-14)


def inverse_rate(p):
    return interface_fraction(p)**-1.5


thin_slope = (inverse_rate(1e-5) - 1) / 1e-5
thick_slope = (inverse_rate(1.1e6) - inverse_rate(1e6)) / 1e5
assert abs(thin_slope - 1.5) < 1e-3 and abs(thick_slope - 1) < 1e-3
scan = np.geomspace(1e-3, 1e4, 4001)
excess = np.array([inverse_rate(p) / (1 + p) - 1 for p in scan])
worst = np.argmax(excess)
worst_u = interface_fraction(scan[worst])
assert abs(excess[worst] - 4 / 23) < 1e-5
assert abs(worst_u - 4 / 9) < 5e-3

# Worked example
time_end = growth_time(B, A, X_start, X_end)
time_ref = growth_time(B_ref, A_ref, X_start, X_end)
tau = (X_start**2 + A * X_start) / B
state = steady_state(base, X_end)
bohr = const.physical_constants['Bohr radius'][0] / const.angstrom
atomic_time = const.physical_constants['atomic unit of time'][0]

print(f"SiO2 units per volume N = {base['N']:.3g} 1/A^3")
print(f"O2 concentration cO = {base['cO']:.3g} 1/A^3")
print(f"CO concentration cC, main case = {base['cC']:.3g} 1/A^3")
print(f"O2 diffusivity DO = {base['DO']:.3g} A^2/s")
print(f"CO diffusivity DC = {base['DC']:.3g} A^2/s")
print(f"O2 transfer hO = {base['hO']:.3g} A/s")
print(f"CO transfer hC = {base['hC']:.3g} A/s")
print(f"forward kf = {base['kf']:.3g} A/s")
print(f"reverse kr = {base['kr']:.3g} A/s")
print(f"ratio K = {K:.3g} (no unit)")
print(f"O2 diffusion resistance = {diffusion_parts[0]:.3e} s/A^2")
print(f"CO diffusion resistance = {diffusion_parts[1]:.3e} s/A^2")
print(f"CO share of diffusion resistance = {CO_share:.3f} (no unit)")
print(f"reaction resistance 1/kf = {linear_parts[0]:.3e} s/A")
print(f"O2 transfer resistance = {linear_parts[1]:.3e} s/A")
print(f"CO transfer resistance = {linear_parts[2]:.3e} s/A")
print(f"B = {B:.1f} A^2/s")
print(f"B = {B * atomic_time / bohr**2:.4e} atomic units")
print(f"B/A = {linear:.4f} A/s")
print(f"B/A = {linear * atomic_time / bohr:.4e} atomic units")
print(f"A = {A:.1f} A")
print(f"reference B = {B_ref:.1f} A^2/s")
print(f"reference B/A = {linear_ref:.4f} A/s")
print(f"reference A = {A_ref:.1f} A")
print(f"B over reference = {B / B_ref:.4f} (no unit)")
print(f"B/A over reference = {linear / linear_ref:.4f} (no unit)")
print(f"B without reverse reaction = {B_oneway:.1f} A^2/s")
print(f"B/A without reverse reaction = {linear_oneway:.4f} A/s")
print(f"B with tenfold DC = {B_fastCO:.1f} A^2/s")
print(f"fast transfer, B/A ratio, k per SiC = {ratio_per_SiC:.4f}")
print(f"fast transfer, B/A ratio, k per O2 = {ratio_per_O2:.4f}")
print(f"CO added to gas cC = {with_CO['cC']:.3g} 1/A^3")
print(f"with CO in gas: B = {B_CO:.1f} A^2/s")
print(f"with CO in gas: B/A = {linear_CO:.4f} A/s")
print(f"start and end thickness = {X_start:.0f}, {X_end:.0f} A")
print(f"time offset tau = {tau:.2f} s")
print(f"growth time = {time_end:.1f} s; reference = {time_ref:.1f} s")
print(f"O2 at interface, end = {state[1]:.4e} 1/A^3")
print(f"CO at interface, end = {state[3]:.4e} 1/A^3")
print(f"growth rate, end = {state[4] / base['N']:.4f} A/s")
for ratio, error in film_errors.items():
    print(f"cO/N = {ratio:.1e}: relative thickness error = {error:.2e}")
print(f"temperature = {temperature:.0f} K")
print("energies DO, DC, kf, kr = "
      + ", ".join(f"{value:.1f}" for value in energy.values()) + " eV")
print(f"apparent energy of B = {E_B:.3f} eV")
print(f"apparent energy of B/A = {E_linear:.3f} eV")
print(f"order 3/2: thin slope = {thin_slope:.4f} (no unit)")
print(f"order 3/2: thick slope = {thick_slope:.4f} (no unit)")
print(f"order 3/2: largest excess = {excess[worst]:.4f} (no unit)")
print(f"order 3/2: u at largest excess = {worst_u:.3f} (no unit)")
print("success")
```

Printed output:

```
SiO2 units per volume N = 0.02 1/A^3
O2 concentration cO = 1e-06 1/A^3
CO concentration cC, main case = 0 1/A^3
O2 diffusivity DO = 1e+08 A^2/s
CO diffusivity DC = 2e+08 A^2/s
O2 transfer hO = 1e+06 A/s
CO transfer hC = 4e+06 A/s
forward kf = 1e+05 A/s
reverse kr = 2e+05 A/s
ratio K = 2 (no unit)
O2 diffusion resistance = 1.500e-08 s/A^2
CO diffusion resistance = 1.000e-08 s/A^2
CO share of diffusion resistance = 0.400 (no unit)
reaction resistance 1/kf = 1.000e-05 s/A
O2 transfer resistance = 1.500e-06 s/A
CO transfer resistance = 5.000e-07 s/A
B = 4000.0 A^2/s
B = 3.4552e-13 atomic units
B/A = 4.1667 A/s
B/A = 1.9046e-16 atomic units
A = 960.0 A
reference B = 10000.0 A^2/s
reference B/A = 4.5455 A/s
reference A = 2200.0 A
B over reference = 0.4000 (no unit)
B/A over reference = 0.9167 (no unit)
B without reverse reaction = 6666.7 A^2/s
B/A without reverse reaction = 4.3478 A/s
B with tenfold DC = 6250.0 A^2/s
fast transfer, B/A ratio, k per SiC = 1.0000
fast transfer, B/A ratio, k per O2 = 0.6667
CO added to gas cC = 1e-07 1/A^3
with CO in gas: B = 3200.0 A^2/s
with CO in gas: B/A = 3.3333 A/s
start and end thickness = 100, 2000 A
time offset tau = 26.50 s
growth time = 1453.5 s; reference = 817.0 s
O2 at interface, end = 4.9194e-07 1/A^3
CO at interface, end = 1.6532e-07 1/A^3
growth rate, end = 0.8065 A/s
cO/N = 2.0e-02: relative thickness error = 1.96e-03
cO/N = 1.0e-02: relative thickness error = 9.83e-04
cO/N = 5.0e-05: relative thickness error = 4.96e-06
temperature = 1400 K
energies DO, DC, kf, kr = 1.2, 2.0, 1.8, 1.6 eV
apparent energy of B = 1.600 eV
apparent energy of B/A = 1.508 eV
order 3/2: thin slope = 1.5000 (no unit)
order 3/2: thick slope = 1.0000 (no unit)
order 3/2: largest excess = 0.1739 (no unit)
order 3/2: u at largest excess = 0.445 (no unit)
success
```
